# Quasiparticle recombination and phonon scattering rates in a superconductor, part 2

A quasiparticle of energy $E\ge\Delta$ in an isotropic, particle-hole symmetric superconductor scatters from equilibrium phonons (rate $1/\tau_s$) or recombines with a thermal partner (rate $1/\tau_r$). Units have $\hbar=k_B=1$; $f$ and $n$ are the Fermi and Bose functions at temperature $T$; $\alpha^2F(\Omega)$ is the electron-phonon spectrum. For real constant gap $\Delta$ and renormalization $Z_1$, Kaplan's rates are

$$\frac1{\tau_r}=\frac{2\pi}{Z_1[1-f(E)]}\int_{E+\Delta}^\infty d\Omega\,\alpha^2F\,N(\Omega-E)\Big[1+\frac{\Delta^2}{E(\Omega-E)}\Big](n+1)\,f(\Omega-E),\tag{1}$$

$$\frac1{\tau_s}=\frac{2\pi}{Z_1[1-f(E)]}\Big\{\int_0^{E-\Delta}d\Omega\,\alpha^2F\,N(E-\Omega)\Big[1-\frac{\Delta^2}{E(E-\Omega)}\Big](n+1)[1-f(E-\Omega)]+\int_0^\infty d\Omega\,\alpha^2F\,N(E+\Omega)\Big[1-\frac{\Delta^2}{E(E+\Omega)}\Big]n\,[1-f(E+\Omega)]\Big\},\tag{2}$$

where $n=n(\Omega)$, $N=z/r$, $P=\Delta/r$, $r=\sqrt{z^2-\Delta^2}$, $\mathrm{Im}\,r>0$.

The first derivation finds the pole $z=E-i\Gamma$ of the Eliashberg Green's function, with $1/\tau=1/\tau_s+1/\tau_r=2\Gamma$. The self-energy is $\Sigma=z(1-Z)+\phi\tau_1$, with $Z=Z_1+iZ_2$, $\phi=\phi_1+i\phi_2$, $\Delta=\phi/Z$, $\Delta_1=\phi_1/Z_1$. With Matsubara frequencies $\omega_m$, $R_m=\sqrt{\omega_m^2+\Delta_m^2}$, Coulomb pseudopotential $\mu^*$, $\rho=\mathrm{Re}N+\mathrm{Re}P\,\tau_1$ and $\lambda(z)=\int_0^\infty d\Omega\,\alpha^2F[\frac1{\Omega-z}+\frac1{\Omega+z}]$, taken at $i\omega_n-i\omega_m$ in (3),

$$i\omega_nZ_n=i\omega_n+i\pi T\sum_m\lambda\,\frac{\omega_m}{R_m},\qquad\phi_n=\pi T\sum_m(\lambda-\mu^*)\frac{\Delta_m}{R_m}.\tag{3}$$

$$\Sigma(z)=\int d\Omega\,\alpha^2F\int dE'\,\tau_3\rho(E')\tau_3\,K,\qquad K=\frac{n+1-f(E')}{z-E'-\Omega}+\frac{n+f(E')}{z-E'+\Omega}.\tag{4}$$

$$zZ=z+i\pi T\sum_m\lambda(z-i\omega_m)\frac{\omega_m}{R_m}+i\pi\!\int\!d\Omega\,\alpha^2F\{[n+f(\Omega-z)]N(z-\Omega)+[n+f(\Omega+z)]N(z+\Omega)\},$$

$$\phi=\pi T\sum_m[\lambda(z-i\omega_m)-\mu^*]\frac{\Delta_m}{R_m}+i\pi\!\int\!d\Omega\,\alpha^2F\{[n+f(\Omega-z)]P(z-\Omega)+[n+f(\Omega+z)]P(z+\Omega)\}.\tag{5}$$

$$EZ_2=\pi\!\int\!d\Omega\,\alpha^2F\{[n+f(\Omega-E)]\,\mathrm{Re}N(E-\Omega)+[n+f(\Omega+E)]\,\mathrm{Re}N(E+\Omega)\},\tag{6}$$

and $\phi_2$ is the same with $P$ for $N$. With $\mathcal D_1=E^2Z_1^2-\phi_1^2$,

$$\Gamma=\frac{EZ_2-(\Delta_1/E)\,\phi_2}{Z_{\rm eff}},\qquad Z_{\rm eff}=\frac{\partial_E(E^2Z_1^2-\phi_1^2)}{2EZ_1}.\tag{7}$$

For constant $Z_1$ and $\Delta$, with $C_\pm(E')=N(E')[1\pm\Delta^2/EE']$ and $d\Omega$ understood,

$$\frac1\tau=\frac{2\pi}{Z_1}\Big\{\int_0^{E-\Delta}\!\!\alpha^2F\,C_-(E-\Omega)[n+f(\Omega-E)]+\int_0^\infty\!\!\alpha^2F\,C_-(E+\Omega)[n+f(\Omega+E)]+\int_{E+\Delta}^\infty\!\!\alpha^2F\,C_+(\Omega-E)[n+f(\Omega-E)]\Big\},\tag{8}$$

The second derivation applies the golden rule to Bogoliubov quasiparticles, $E=\sqrt{\xi^2+\Delta^2}$, with occupations $f$, $f'$ and $S,R=\frac12[1\pm(\xi\xi'-\Delta^2)/EE']$:

$$\dot f=2\pi\!\int\!d\xi'\Big\{S\,\alpha^2F(E-E')\big[nf'(1-f)-(n+1)f(1-f')\big]+S\,\alpha^2F(E'-E)\big[(n+1)f'(1-f)-nf(1-f')\big]+R\,\alpha^2F(E+E')\big[n(1-f)(1-f')-(n+1)ff'\big]\Big\}.\tag{9}$$

This gives (8) with $Z_1=1$. A time-reversal-odd vertex reverses the sign of $\Delta^2$ in $S$ and $R$. The quasiparticle density $n_{qp}$ relaxes at $2\langle1/\tau_r\rangle$.

For $T\ll\Delta$, partner energy $E'=\Delta+x$, and $\alpha^2F$ nonzero at $E+\Delta$ and smooth on the scale $T$,

$$\frac1{\tau_r(E)}\to\frac{2\pi}{Z_1}\alpha^2F(E+\Delta)\Big(1+\frac\Delta E\Big)\sqrt{\frac{\pi\Delta T}2}\,e^{-\Delta/T},\qquad\frac1{\tau_r(\Delta)}\to\frac{2\pi}{Z_1}\alpha^2F(2\Delta)\sqrt{2\pi\Delta T}\,e^{-\Delta/T}.\tag{10}$$

Also $n_{qp}\to2\mathcal N\sqrt{2\pi\Delta T}\,e^{-\Delta/T}$, where $\mathcal N$ is the single-spin quasiparticle density of states. A program tests the results numerically.

**Role of the coherence factor.** At $E=\Delta$, $C_\pm=(E'\pm\Delta)/\sqrt{E'^2-\Delta^2}$, that is $C_+=\sqrt{(2\Delta+x)/x}$ and $C_-=\sqrt{x/(2\Delta+x)}$. Omitting the factor replaces $1+\Delta/E=2$ by 1 and halves the rate at the same power of $T$; the program finds the ratio $0.5006$. An odd vertex would put $C_-$ into recombination, and $\int x^{1/2}e^{-x/T}dx\propto T^{3/2}$. The tested logarithmic slopes of $e^{\Delta/T}/\tau_r$ are $0.5091$ (even) and $1.5161$ (odd), taken between $T=0.01\Delta$ and $0.02\Delta$.

**Debye spectrum.** Let $\alpha^2F=b\Omega^2$, $E=\Delta$, $t=T/\Delta$. The recombination integrand is $b(2\Delta)^{5/2}x^{-1/2}(1+x/2\Delta)^{5/2}e^{-x/T}$. With weight $x^{-1/2}e^{-x/T}$ the moments are $\langle x\rangle=T/2$ and $\langle x^2\rangle=3T^2/4$, and $(1+w)^{5/2}=1+\frac52w+\frac{15}8w^2+\dots$, so (10) is multiplied by $1+\frac58t+\frac{45}{128}t^2+\dots$. The term $5t/8$ adds about $0.01$ to the slope in the range quoted, which accounts for $0.5091$. For scattering at the edge only absorption remains, $f(\Omega+\Delta)$ is exponentially small, and $C_-=\sqrt{\Omega/2\Delta}\,(1-\Omega/4\Delta+\dots)$. Expanding $n=\sum_{j\ge1}e^{-j\Omega/T}$ gives $\int\Omega^{s-1}n\,d\Omega=\Gamma(s)\zeta(s)T^s$, and $\Gamma(9/2)=\frac72\Gamma(7/2)$, so

$$\frac1{\tau_s(\Delta)}\to\frac{2\pi b}{Z_1}\,\Gamma(\tfrac72)\zeta(\tfrac72)\frac{T^{7/2}}{\sqrt{2\Delta}}\,(1-ct),\qquad c=\frac{7\zeta(9/2)}{8\zeta(7/2)}=0.8191,\tag{11}$$

with $\Gamma(7/2)\zeta(7/2)=3.7445$. Both first corrections are tested. Defining $\tau_0=Z_1/(2\pi bT_c^3)$ and multiplying the leading terms of (10) and (11) by it gives the reduced forms

$$\frac{\tau_0}{\tau_r}=\sqrt\pi\Big(\frac{2\Delta}{T_c}\Big)^{5/2}\Big(\frac T{T_c}\Big)^{1/2}e^{-\Delta/T},\qquad\frac{\tau_0}{\tau_s}=\Gamma(\tfrac72)\zeta(\tfrac72)\Big(\frac{T_c}{2\Delta}\Big)^{1/2}\Big(\frac T{T_c}\Big)^{7/2},$$

in which $T_c$ is only a unit and cancels from the rates.

**When the law fails.** If $\alpha^2F$ vanishes below $\Omega_0>2\Delta$, the partner needs $E'\ge\Omega_0-\Delta$, where $C_+$ is regular. For a step onset the integral is $\int e^{-E'/T}dE'\propto T\,e^{-(\Omega_0-\Delta)/T}$. For $\Omega_0=3\Delta$ the program finds an activation energy $2.0139\,\Delta$ between $T_1=0.01\Delta$ and $2T_1$; the prefactor $T$ contributes $\ln2/(1/T_1-1/2T_1)=2T_1\ln2=0.0139\,\Delta$. A gap with nodes lies outside the isotropic model and has no exponential in $n_{qp}$. If the emitted $2\Delta$ phonons are reabsorbed before they escape, $n(\Omega)$ is not the equilibrium value assumed in (9), and the density decays more slowly than $2\langle1/\tau_r\rangle$.

**Temperature dependence of the gap.** In BCS mean field with cutoff $\omega_c\gg\Delta$, the gap equation $\int_0^{\omega_c}d\xi\,(1-2f)/E=\text{const}$ gives $\operatorname{arsinh}(\omega_c/\Delta)-\operatorname{arsinh}(\omega_c/\Delta_0)=2\int dE\,f/\sqrt{E^2-\Delta^2}$. The left side is $\delta\Delta/\Delta$ with $\delta\Delta=\Delta_0-\Delta$, and the right side tends to $2e^{-\Delta/T}\sqrt{\pi T/2\Delta}$. So $\delta\Delta\approx\sqrt{2\pi\Delta T}\,e^{-\Delta/T}$, and in this model the change $\delta\Delta/T$ of the exponent vanishes exponentially. Thermal phonons, which the mean-field model leaves out, enter (4) through the terms in $n(\Omega)$, which carry no factor $e^{-\Delta/T}$. At $z=\Delta$ the argument $\Delta-\Omega$ lies in the gap for $\Omega<2\Delta$, where $N-P=i\sqrt{\Omega/(2\Delta-\Omega)}$, so for a constant gap this term moves the edge directly by $(\pi/Z_1)\int\alpha^2F\,n\,\sqrt{\Omega/(2\Delta-\Omega)}\,d\Omega$ in magnitude. For a Debye spectrum this is half the leading term of (11), a power $T^{7/2}$ that is small compared with $T$ whenever $1/\tau_s$ is. At $T=0.1\Delta$ the solved value of $\delta\Delta/\Delta$ is $3.557\times10^{-5}$ and the asymptote $3.599\times10^{-5}$. The solved value is about 1% lower, as the factor $1-\langle x\rangle/4\Delta=1-t/8$ from $(2\Delta+x)^{-1/2}$ requires.

## Strong-coupling corrections at the edge

Only the first derivation can relax the assumption of constant $Z_1$ and $\Delta$. Let $\Delta_0=\Delta_1(\Delta_0)$ and $s=d\Delta_1/d\omega$ there. Write $\mathcal D_1=Z_1^2(E^2-\Delta_1^2)$. At the edge the bracket vanishes, so the derivative of $Z_1$ drops out, $\partial_E\mathcal D_1=2Z_1^2\Delta_0(1-s)$ and $Z_{\rm eff}=Z_1(\Delta_0)(1-s)$. In the final state $E'-\Delta_1(E')=(1-s)x$, so $C_\pm=[(E'+\Delta_1)/(E'-\Delta_1)]^{\pm1/2}$ acquires the factor $(1-s)^{\mp1/2}$; the program tests these factors with a linearly dispersing gap. To leading order in $t$, and for a real gap, therefore, $Z_1\to Z_1(\Delta_0)(1-s)^{3/2}$ in (10) and $Z_1\to Z_1(\Delta_0)(1-s)^{1/2}$ in (11), and the powers of $T$ are unchanged. This neglects $\mathrm{Im}\,\Delta$. Near the edge that requires $1/\tau\ll T$. Inside the gap it drops a term of the same order in $T$ as (10). At finite $T$, (6) gives $Z_2$ and $\phi_2$ at $|y|<\Delta$. To first order in them, the part that describes recombination of the virtual state $y=\Delta-\Omega$ with a thermal partner gives $[n(\Omega)+f(-y)]\,\mathrm{Re}(N-P)(y)\to\pi\alpha^2F(\Delta+y)A/(Z_1\sqrt{\Delta^2-y^2})$ with $A=\sqrt{\pi\Delta T/2}\,e^{-\Delta/T}$. This is recombination with emission of two phonons, of energies $\Delta-y$ and $\Delta+y$. For a Debye spectrum, $\int_{-\Delta}^{\Delta}(\Delta^2-y^2)^{3/2}dy=3\pi\Delta^4/8$ makes it a fraction $3\pi^2b\Delta^2/64Z_1$ of (10), independent of $t$ and without the logarithms found below for $s$.

The size follows from (4) at $T=0$. With $X=E'+\Omega$ and $E'>0$, $K(E')=1/(\omega-X)$ and $K(-E')=1/(\omega+X)$, so

$$Z(\omega)-1=\int dE'\,\mathrm{Re}N\!\int\!d\Omega\,\frac{2\alpha^2F}{X^2-\omega^2},\qquad\phi(\omega)=\int dE'\,\mathrm{Re}P\!\int\!d\Omega\,\frac{2X\,\alpha^2F}{X^2-\omega^2}+\text{const}.$$

The $\omega^2$ terms have kernels $2/X^4$ and $2/X^3$. For a Debye spectrum with $b=\lambda/\Omega_D^2$ and $\Delta\ll E'\ll\Omega_D$, $\int\Omega^2X^{-4}d\Omega\approx1/3E'$ and $\int\Omega^2X^{-3}d\Omega\approx\ln(\Omega_D/E')$, while $N\approx1$ and $P\approx\Delta/E'$. The $E'$ integrals give one logarithm for $Z$ and a squared logarithm for $\phi$. To logarithmic accuracy the variation of $Z_1$ is of order $\lambda(\Delta_0/\Omega_D)^2\ln(\Omega_D/\Delta_0)$ and $s$ is of order $(\lambda/Z_1)(\Delta_0/\Omega_D)^2\ln^2(\Omega_D/\Delta_0)$.

## Worked example

The model has round parameters: $\alpha^2F=b\Omega^2$ below $\Omega_D=0.020$ eV, $\lambda=\lambda(0)=\int_0^{\Omega_D}2b\Omega\,d\Omega=b\Omega_D^2=1$, so $b=2500$ eV$^{-2}$, and $\mu^*=0.10$ with the gap sum cut at $0.20$ eV. Equations (3) are solved at $T=0$, where $T\sum_m\to\int d\nu/2\pi$. Equations (5) then give the real-axis functions inside the gap, where $n=0$, $f(\Omega+\omega)=0$ and $f(\Omega-\omega)$ restricts $\Omega$ to $(0,\omega)$, so only in-gap values are needed. The program tests this continuation at one point, $\omega=\Delta_0/2$, where $Z_1$ and $\Delta_1$ agree with an extrapolation of the imaginary-axis solution in $z^2$ to within 2% of their change from $\omega=0$. The results are $\Delta_0=1.968\times10^{-3}$ eV, $Z_1(0)=1.953$, $Z_1(\Delta_0)=1.964$ and $s=0.0277$. $Z_1(0)$ lies below $1+\lambda=2$. For a constant gap this follows from the formula above: the gap moves the conserved weight of $N$ to larger $E'$, where the kernel $2/X^2$ is smaller. The linearized form of (3) gives $k_BT_c=9.84\times10^{-4}$ eV ($11.4$ K), $2\Delta_0/k_BT_c=4.0$ and $\tau_0=8.59\times10^{-11}$ s. At $T_c$ the gap sum ends at a whole Matsubara frequency, the 32nd; keeping one more raises $T_c$ by 0.1% and lowers $\tau_0$ to $8.56\times10^{-11}$ s, so the last digit of $\tau_0$ is not fixed. Since $2\Delta_0<\Omega_D$, recombination phonons exist, with $\alpha^2F(2\Delta_0)=4b\Delta_0^2=0.03873$.

At $T=2$ K, $k_BT=1.7235\times10^{-4}$ eV and $\Delta_0/k_BT=11.42$. With $Z_1=Z_1(0)$, (10) reads

$$\frac\hbar{\tau_r}=\frac{2\pi}{1.953}\times0.03873\times1.460\times10^{-3}\,\text{eV}\times1.098\times10^{-5}=1.997\times10^{-9}\ \text{eV},$$

and $\tau_r=6.582\times10^{-16}\,\text{eV s}/1.997\times10^{-9}\,\text{eV}=3.30\times10^{-7}$ s. The full integral (1) gives $3.116\times10^{-7}$ s. The ratio $3.2954/3.1163=1.0575$ exceeds $1+5t/8=1.0547$ by $0.0028$, and the second-order term is $\frac{45}{128}/11.42^2=0.0027$. For scattering, $(k_BT)^{7/2}=6.72\times10^{-14}$ eV$^{7/2}$ and $\sqrt{2\Delta_0}=0.0627$ eV$^{1/2}$, so the leading term of (11) is $(2\pi\times2500/1.953)\times3.7445\times6.72\times10^{-14}/0.0627=3.23\times10^{-8}$ eV, or $2.04\times10^{-8}$ s. The full integral gives $2.18\times10^{-8}$ s. The rate ratio $2.0402/2.1775=0.937$ lies above $1-ct=0.928$, in the direction of the positive next term $\frac38(\Omega/2\Delta)^2$ of $C_-$.

| $T$ (K) | $\tau_r$ full (s) | $\tau_r$ leading (s) | $\tau_s$ full (s) |
|---|---|---|---|
| 1 | $4.13\times10^{-2}$ | $4.24\times10^{-2}$ | $2.39\times10^{-7}$ |
| 2 | $3.12\times10^{-7}$ | $3.30\times10^{-7}$ | $2.18\times10^{-8}$ |
| 3 | $5.49\times10^{-9}$ | $5.98\times10^{-9}$ | $5.42\times10^{-9}$ |

From 3 K to 1 K the full $\tau_r$ grows by $7.5\times10^6$. The exponential supplies $4.94\times10^{-4}/1.205\times10^{-10}=4.1\times10^6$, the factor $T^{-1/2}$ supplies $\sqrt3$, and the corrections in $t$ supply the remaining 6%. The two times cross at $k_BT=2.59\times10^{-4}$ eV ($3.0$ K, $t=0.13$); below this, an edge quasiparticle absorbs a phonon sooner than it finds a partner. The assumptions hold in this range. At 3 K both $\hbar/\tau_r$ and $\hbar/\tau_s$ are $1.2\times10^{-7}$ eV, far below $k_BT=2.6\times10^{-4}$ eV, and the BCS estimate of the shift of the exponent is $\delta\Delta/T=1.788\times10^{-3}\times4.94\times10^{-4}/2.585\times10^{-4}=0.003$.

The factor that the dispersion of $Z_1$ and $\Delta_1$ puts on the recombination rate, relative to the Kaplan value with $Z_1(0)$, is $(1.9530/1.9641)(1-0.0277)^{-3/2}=1.037$, and on the scattering rate it is $1.008$. For $\lambda=0.6$, with $\Delta_0=6.03\times10^{-4}$ eV and $s=0.0049$, the factors are $1.0067$ and $1.0018$. The two-phonon term $3\pi^2b\Delta_0^2/64Z_1$ raises the recombination rate by a further 0.23% for $\lambda=1$ ($b\Delta_0^2=0.00968$) and 0.02% for $\lambda=0.6$. Between the two couplings $s$ varies as an effective power $1.47$ of $\Delta_0$ and $Z_1(\Delta_0)/Z_1(0)-1$ as $1.84$. Both are below 2, and the lower one belongs to the squared logarithm, as the estimate suggests; $\lambda$ changes too, so these are not pure exponents. The program and its output follow this text.

## What each derivation assumes

Both derivations need an isotropic gap, particle-hole symmetry, a time-reversal-even vertex, one-phonon processes and equilibrium phonons, and both reduce the coupling to $\alpha^2F$. Both leave out damping by the electron-electron interaction.

The first assumes the Migdal approximation and thermal equilibrium of the electrons. It does not assume quasiparticles: (3) to (6) hold for a complex, dispersive $\Delta(\omega)$, with $\mathrm{Re}N$ and $\mathrm{Re}P$ evaluated from it. Sharp quasiparticles enter at (7), which needs $\Gamma$ small compared with the scale on which $\Sigma$ varies, and constant $Z_1$ and $\Delta$ enter at (8), with an error that the same equations compute: at the gap edge and to leading order in $t$, about 3.9% of the Kaplan recombination rate evaluated with $Z_1(0)$, for $\lambda=1$ in this model (3.7% from the dispersion of $Z_1$ and $\Delta_1$, 0.2% from two-phonon recombination through in-gap $\mathrm{Im}\,\Delta$). It yields only the total width $2\Gamma$. The split into channels is read off the ranges of $\Omega$, and the factor $1/[1-f(E)]$ appears as an algebraic identity.

The second assumes from the outset sharp quasiparticles of a static mean-field gap. It takes $\Delta$ as given, must import $1/Z_1$, and cannot produce the factors in $s$. In exchange it names each process, traces the signs in $C_\pm$ to electron-hole interference, identifies $2\Gamma$ with the relaxation rate of one occupation number, and explains $1/[1-f(E)]$ by detailed balance. Because (9) holds for any $f'$ and $n$, it also extends beyond equilibrium, which is how the factor 2 between the single-particle rate and the density relaxation rate is obtained.

## Table of computed values

```
pole test (gap units): 2Gamma pole 1.09633e-03, formula 1.09633e-03, Z1 1.9845, Zeff 1.9637
golden rule emi/abs/rec (gap units): [1.797198 0.801103 4.637011] Kaplan: [1.797198 0.801103 4.637011]
density relaxation rate / <1/tau_r> = 2.000000
Gamma(7/2)zeta(7/2) = 3.7445, scattering correction coefficient = 0.8191
power of T in rate*exp(D/T): even vertex 0.5091, odd vertex 1.5161
no coherence / even = 0.5006; activation for onset 3D = 2.0139 D
BCS 1-D(T)/D(0) at T=0.1D: 3.5573e-05, asymptote 3.5987e-05
input: OmD = 0.02 eV, lambda = 1.0, mu* = 0.1, cutoff = 0.2 eV, b = 2500.0 eV^-2
k_B = 8.617333e-05 eV/K, hbar = 6.582120e-16 eV s
D0 = 1.96812e-03 eV, Z1(0) = 1.9530, Z1(D0) = 1.9641, s = dD/dw = 0.0277
kTc = 9.8406e-04 eV (Tc = 11.42 K), 2D0/kTc = 4.000
a2F(2D0) = 0.03873, tau0 = 8.5877e-11 s
strong-coupling rate factors: rec 1.0371, scat 1.0084
lambda 0.6: D0 = 6.0325e-04 eV, Z1(0) = 1.5942, Z1(D0) = 1.5952, s = 0.0049
lambda 0.6 factors: rec 1.0067, scat 1.0018
effective powers of D0: s 1.47, Z1(D0)/Z1(0)-1 1.84
T = 1.0 K: kT = 8.6173e-05 eV, D0/kT = 22.839, exp(-D0/kT) = 1.2053e-10
  sqrt(2 pi D0 kT) = 1.0323e-03 eV, n_qp/N = 2.4885e-13 eV
  hbar/tau_r = 1.5941e-14 eV, hbar/tau_s = 2.7560e-09 eV
  tau_r full 4.1291e-02 s, leading 4.2449e-02 s, 1+5t/8 = 1.0274
  tau_s full 2.3883e-07 s, leading 2.3082e-07 s, 1-ct = 0.9641
T = 2.0 K: kT = 1.7235e-04 eV, D0/kT = 11.420, exp(-D0/kT) = 1.0979e-05
  sqrt(2 pi D0 kT) = 1.4599e-03 eV, n_qp/N = 3.2055e-08 eV
  hbar/tau_r = 2.1122e-09 eV, hbar/tau_s = 3.0227e-08 eV
  tau_r full 3.1163e-07 s, leading 3.2954e-07 s, 1+5t/8 = 1.0547
  tau_s full 2.1775e-08 s, leading 2.0402e-08 s, 1-ct = 0.9283
T = 3.0 K: kT = 2.5852e-04 eV, D0/kT = 7.613, exp(-D0/kT) = 4.9397e-04
  sqrt(2 pi D0 kT) = 1.7880e-03 eV, n_qp/N = 1.7664e-06 eV
  hbar/tau_r = 1.1981e-07 eV, hbar/tau_s = 1.2147e-07 eV
  tau_r full 5.4940e-09 s, leading 5.9802e-09 s, 1+5t/8 = 1.0821
  tau_s full 5.4186e-09 s, leading 4.9358e-09 s, 1-ct = 0.8924
tau_r = tau_s at kT = 2.5927e-04 eV (T = 3.01 K), kT/D0 = 0.1317
```
